\section*{Electron--phonon resistivity of a lead line: limits and scaling}

\textbf{Student:} I refuse to assume a relaxation time. How can the Boltzmann equation still hand me a single $1/\tau$?

\textbf{Lecturer:} As the value of a variational quotient. The premises are a cubic metal, a weak field $E$ along $x$, phonons held in equilibrium at temperature $T$, and electron--phonon scattering by the golden rule as the one scattering process. The electron charge is $-e$, and sums over $\mathbf k$ cover one spin. Write $f_k=f_0+eE\varphi_k\,\partial f_0/\partial\varepsilon$. The linearised equation is then
\begin{equation}
P\varphi=X,\qquad X_k=-v_x\frac{\partial f_0}{\partial\varepsilon},\qquad
(P\varphi)_k=\frac{1}{k_BT}\sum_{k'}P_{kk'}(\varphi_k-\varphi_{k'}),
\end{equation}
where $P_{kk'}$ is the equilibrium transition rate. Detailed balance makes it symmetric, so
\begin{equation}
(\psi,P\psi)=\frac{1}{2k_BT}\sum_{kk'}P_{kk'}(\psi_k-\psi_{k'})^2\ge 0 .
\end{equation}
The conductivity is $\sigma=(2e^2/V)(X,\varphi)$, with $V$ the volume. For a trial function $\psi$ with $(\psi,P\psi)>0$, the Cauchy--Schwarz inequality gives
\begin{equation}
\sigma\ge\frac{2e^2}{V}\,\frac{(\psi,X)^2}{(\psi,P\psi)} .
\end{equation}

\textbf{Student:} And the lowest order is just a guess for $\psi$?

\textbf{Lecturer:} It is the choice $\psi=v_x$. Define $\omega_p^2=(2e^2/\varepsilon_0V)(v_x,X)$. The inverse of the bound is
\begin{equation}
\rho=\frac{1}{\varepsilon_0\omega_p^2\tau},\qquad \frac1\tau=\frac{(v_x,Pv_x)}{(v_x,X)} .
\end{equation}
This $\rho$ lies at or above the resistivity of the full solution of the same linearised equation.

\textbf{Student:} Where do the phonons enter?

\textbf{Lecturer:} Through $P_{kk'}$. Absorption and emission contribute equally to $(v_x,Pv_x)$, since exchanging $k$ and $k'$ turns one into the other. Take velocities, matrix elements and density of states as constant over energies of order $k_BT$ and $\hbar\omega$. With $n$ the Bose occupation, the energy integral is
\begin{equation}
n\int d\varepsilon\,f_0(\varepsilon)\,[1-f_0(\varepsilon+\hbar\omega)]
=\hbar\omega\,n(n+1)=\frac{\hbar\omega}{4\sinh^2x},\qquad x=\frac{\hbar\omega}{2k_BT}.
\end{equation}
The rest is collected in the dimensionless transport spectrum
\begin{equation}
\alpha_{tr}^2F(\omega)=\frac{1}{\hbar N}\sum_{kk'j}|g^j_{kk'}|^2\,
\frac{(v_x-v_x')^2}{2\langle v_x^2\rangle}\,
\delta(\varepsilon_k)\,\delta(\varepsilon_{k'})\,\delta(\omega-\omega_j).
\end{equation}
Here $g^j_{kk'}$ is the matrix element for phonon branch $j$, $\omega_j$ is that phonon's frequency at wavevector $\mathbf k'-\mathbf k$, energies count from the Fermi level, $N=\sum_k\delta(\varepsilon_k)$, and the average runs over the Fermi surface. Substitution gives
\begin{equation}
\frac1\tau=\frac{4\pi k_BT}{\hbar}\int_0^\infty\frac{d\omega}{\omega}\,
\alpha_{tr}^2F(\omega)\,\kappa(x),\qquad \kappa(x)=\left(\frac{x}{\sinh x}\right)^2 .
\end{equation}

\subsection*{Dimensional analysis}

\textbf{Student:} That is an unknown function under an integral. What can scaling say?

\textbf{Lecturer:} Split off the strength $\lambda_{tr}=2\int d\omega\,\alpha_{tr}^2F/\omega$, taken as finite, and let the spectrum end at $\omega_D=k_B\Theta/\hbar$. With $t=T/\Theta$, the dimensionless rate is
\begin{equation}
\frac{\hbar}{\tau k_B\Theta}=2\pi\lambda_{tr}\,t\,r(t),\qquad
r=\frac{2}{\lambda_{tr}}\int_0^{\omega_D}\frac{d\omega}{\omega}\,\alpha_{tr}^2F\,\kappa(x).
\end{equation}
So $r$ is an average of $\kappa$ with normalised weight.

\textbf{Student:} Surely a large $\lambda_{tr}$ changes the temperature law?

\textbf{Lecturer:} Not in this formula. At fixed spectral shape, $\rho\propto\lambda_{tr}/\omega_p^2$ at each $t$. Small and large values of these two parameters rescale the curve and leave its crossover where it was. The parameters that bend it are $t$ and the shape. For the shape I assume a power law,
\begin{equation}
\alpha_{tr}^2F=\frac{p\lambda_{tr}}{2}\left(\frac{\omega}{\omega_D}\right)^p
\ (\omega<\omega_D),\qquad
r_p(t)=p\int_0^1du\,u^{p-1}\kappa\!\left(\frac{u}{2t}\right),\qquad p>0 .
\end{equation}

\subsection*{High temperature}

\textbf{Student:} For $T\gg\Theta$ I set $\kappa=1$ and get $1/\tau=2\pi\lambda_{tr}k_BT/\hbar$. But ``much greater'' is not a number.

\textbf{Lecturer:} Then bound the error. Euler's product $\sinh x/x=\prod_{n\ge1}(1+x^2/n^2\pi^2)$, together with $1+y\le e^y$ and $\sum_{n\ge1} n^{-2}=\pi^2/6$, gives
\begin{equation}
1\ge\kappa(x)\ge e^{-x^2/3}\ge1-\frac{x^2}{3}.
\end{equation}
Averaging over the spectrum, whatever its shape,
\begin{equation}
1\ge r\ge1-\frac{\hbar^2\langle\omega^2\rangle}{12k_B^2T^2}\ge1-\frac{1}{12t^2},
\qquad \langle\omega^2\rangle=\frac{2}{\lambda_{tr}}\int d\omega\,\omega\,\alpha_{tr}^2F .
\end{equation}
The middle expression is also the expansion to order $T^{-2}$, because $\kappa=1-x^2/3+O(x^4)$. For the power law, $\langle\omega^2\rangle=\omega_D^2\,p/(p+2)$. At $p=4$ this yields
\begin{equation}
r_4=1-\frac{1}{18t^2}+O(t^{-4}).
\end{equation}

\textbf{Student:} The correction is negative, so the resistivity rises more slowly than $T$.

\textbf{Lecturer:} Differentiate before you conclude. The curve $t\,r_4=t-1/(18t)+\dots$ has slope $1+1/(18t^2)+\dots$, which exceeds one. It lies below its asymptote and climbs towards it.

\subsection*{Low temperature}

\textbf{Student:} At the other end I expect $T^5$. Can I have it without doing the integral?

\textbf{Lecturer:} The exponent, yes. If $\alpha_{tr}^2F=b\,\omega^p$ at low frequency, the one remaining frequency scale is $k_BT/\hbar$, so $1/\tau\propto b\,(k_BT/\hbar)^{p+1}$. The coefficient needs the integral. With $z=\hbar\omega/k_BT$,
\begin{equation}
r_p=p\,t^p\int_0^{1/t}\frac{z^{p+1}\,dz}{4\sinh^2(z/2)}
= p\,\Gamma(p+2)\,\zeta(p+1)\,t^p-\frac{p}{t}\,e^{-1/t}\,[1+O(t)] .
\end{equation}
The last term is the missing tail beyond $z=1/t$, where the integrand tends to $z^{p+1}e^{-z}$. For $p=4$ this is the Bloch--Gr\"uneisen law,
\begin{equation}
\frac1\tau\to 8\pi\,5!\,\zeta(5)\,\lambda_{tr}\,\frac{k_B\Theta}{\hbar}\left(\frac T\Theta\right)^5 .
\end{equation}

\textbf{Student:} An exponentially small correction looks too good.

\textbf{Lecturer:} It belongs to the pure power law. If the spectrum starts as $b\,\omega^4+c\,\omega^6$, the $T^5$ term acquires the factor
\begin{equation}
1+\frac{7!\,\zeta(7)}{5!\,\zeta(5)}\,\frac cb\left(\frac{k_BT}{\hbar}\right)^2+\dots
\end{equation}
and the leading correction is algebraic.

\subsection*{The shape parameter}

\textbf{Student:} What if I push $p$ itself to its ends?

\textbf{Lecturer:} Hold $t$ fixed and set $y=1/(2t)$. The weight $p\,u^{p-1}$ gathers at $u=0$ for small $p$ and at $u=1$ for large $p$:
\begin{equation}
r_p=1-p\int_0^1\frac{1-\kappa(yu)}{u}\,du+O(p^2)\qquad(p\to0),
\end{equation}
\begin{equation}
r_p=\kappa(y)\left[1+\frac2p\,(y\coth y-1)+O(p^{-2})\right]\qquad(p\to\infty).
\end{equation}
The second follows from one integration by parts. Its leading term is the result for a single phonon frequency $\omega_D$, and for $t\ll1$ it becomes $t^{-2}e^{-1/t}$.

\textbf{Student:} But you just told me that low temperature gives $t^p$.

\textbf{Lecturer:} The order of limits matters. At fixed $p$, cooling ends in the power law. If $p\to\infty$ comes first, no low-frequency phonons remain and the rate is thermally activated.

\subsection*{Where the crossover lies}

\textbf{Student:} The crossover is at the Debye temperature, obviously. What else would set it?

\textbf{Lecturer:} $\Theta$ sets the unit, and the coefficients set the position. Equating the two asymptotes for $p=4$ gives
\begin{equation}
t_\times=[\,4\cdot5!\,\zeta(5)\,]^{-1/4},
\end{equation}
which is 0.212. For lead I take $\Theta=105$ K, a compiled value listed by Wikipedia, and assume that it also marks the end of the transport spectrum. The asymptotes then cross at 22.2 K.

\textbf{Student:} So at that temperature either law will do?

\textbf{Lecturer:} Neither. The integral gives 0.357 of their common value there. Its local exponent follows from $t\,r_4=4t^5J(1/t)$, where $J(Z)=\int_0^Z dz\,z^5/[4\sinh^2(z/2)]$:
\begin{equation}
\frac{d\ln\rho}{d\ln T}=5-\frac{Z^6}{4\sinh^2(Z/2)\,J(Z)},\qquad Z=\frac1t .
\end{equation}
At the crossing this equals 2.74, between the limits 5 and 1. At $T=\Theta/10$ the integral has reached 0.935 of the $T^5$ law.

On the warm side, the bound $1-r_4\le1/(18t^2)$ turns a tolerance into a temperature. The linear law is within 1\% of the integral above
\begin{equation}
T=\frac{\Theta}{\sqrt{18\,\delta}},
\end{equation}
with $\delta$ the tolerance as a fraction. For the lead model this is 247 K.

\subsection*{A lead line above its Debye temperature}

\textbf{Student:} Now give me ohms.

\textbf{Lecturer:} That takes two more model parameters. I assume $\lambda_{tr}=1.5$ and $\hbar\omega_p=9$ eV, both independent of temperature, and keep $p=4$. The resistivities below belong to this model.

\begin{center}
\begin{tabular}{ccccc}
$T$ (K) & $t$ & $r_4$ & $1-1/(18t^2)$ & $\rho$ ($\mu\Omega\,$cm)\\ \hline
105 & 1 & 0.9465 & 0.9444 & 7.41\\
150 & 1.43 & 0.9733 & 0.9728 & 10.9\\
300 & 2.86 & 0.9932 & 0.9932 & 22.2\\
450 & 4.29 & 0.9970 & 0.9970 & 33.4
\end{tabular}
\end{center}

Consider a line 0.1 cm long, 2000 nm wide and 500 nm thick, with the scattering of the bulk model alone. At 300 K its resistance $\rho L/A$, with $L$ the length and $A$ the cross-section, is 222 $\Omega$. The corresponding $\hbar/\tau$ is 242 meV.

\textbf{Student:} You chose $p=4$ for convenience. Why should I trust $r_4$ at that temperature?

\textbf{Lecturer:} You can drop the choice. For any spectrum ending at $\Theta$, the bound $1-r\le1/(12t^2)$ holds. At 300 K it limits the shortfall below the linear law to 1.02\%. At $T=\Theta$ the limit is one twelfth.

\textbf{Student:} Then above $\Theta$ the resistivity tells me almost nothing about the shape.

\textbf{Lecturer:} It tells you $\lambda_{tr}/\omega_p^2$, through the slope of the linear law. The shape enters first through $\langle\omega^2\rangle$, in a term that falls as $T^{-2}$ relative to the linear one. To separate spectra with the same $\lambda_{tr}$ and the same $\langle\omega^2\rangle$, you must resolve still higher orders or cool the line towards the crossover.